# Signal speeds of truncated Legendre expansions in slab transport: test program

```python
"""
Result under test: for carriers of one speed v in a slab, the Legendre moments
f_l = integral of P_l(mu) f(mu), l = 0..N, closed by f_(N+1) = 0, obey
    df/dt + v A df/dx = -C f,   C = diag(gamma_l),  gamma_0 = 0,
and the eigenvalues of the streaming matrix A are the roots mu_j of P_(N+1).
Signals therefore travel at v*mu_j, and none is faster than v*mu_max < v.
mu: direction cosine; w_j: Gauss weights; tau: momentum relaxation time.
Front shares and pulse runs assume isotropic scattering: gamma_l = 1/tau, l > 0.
Numerical units: eV, nm, fs, with the elementary charge equal to 1.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eig, expm
from scipy.optimize import brentq
from scipy.special import erfc, eval_legendre, jn_zeros


def streaming_matrix(order):
    matrix = np.zeros((order + 1, order + 1))
    for l in range(order):
        matrix[l, l + 1] = (l + 1) / (2 * l + 1)
        matrix[l + 1, l] = (l + 1) / (2 * l + 3)
    return matrix


def legendre_roots(order):
    """Roots of P_(order+1) by bracketing sign changes, without matrices."""
    degree = order + 1
    angles = np.linspace(0, np.pi, 40 * degree + 2)
    grid = np.cos(angles)[::-1]
    values = eval_legendre(degree, grid)
    roots = [brentq(lambda s: eval_legendre(degree, s), a, b, xtol=1e-14)
             for a, b, fa, fb in zip(grid[:-1], grid[1:],
                                     values[:-1], values[1:]) if fa * fb < 0]
    return np.array(roots)


def weights_from_sum(order, roots):
    return np.array([1 / sum((2 * l + 1) / 2 * eval_legendre(l, r) ** 2
                             for l in range(order + 1)) for r in roots])


# Exact matrix from its defining integrals, polynomials from Rodrigues' formula
s = sp.symbols("s")
top = 7
poly = [sp.expand(sp.diff((s**2 - 1)**l, s, l) / (2**l * sp.factorial(l)))
        for l in range(top + 2)]
exact = sp.Matrix(top + 1, top + 1, lambda l, m: sp.Rational(2 * m + 1, 2)
                  * sp.integrate(sp.expand(s * poly[l] * poly[m]), (s, -1, 1)))
assert np.allclose(np.array(exact.tolist(), dtype=float),
                   streaming_matrix(top), atol=1e-14)
for order in range(1, top + 1):
    block = exact[:order + 1, :order + 1]
    characteristic = block.charpoly(s).as_expr()
    monic = poly[order + 1] / sp.LC(poly[order + 1], s)
    assert sp.expand(characteristic - monic) == 0

# Larger orders: real simple roots inside (-1,1), rising top speed, asymptote
bessel_zero = jn_zeros(0, 1)[0]
previous = 0.0
mu_max = {}
for order in range(1, 41):
    values = np.linalg.eigvals(streaming_matrix(order))
    assert np.max(np.abs(np.imag(values))) < 1e-10
    values = np.sort(np.real(values))
    roots = legendre_roots(order)
    assert len(roots) == order + 1
    assert np.allclose(values, roots, atol=1e-10)
    assert np.min(np.diff(values)) > 1e-4 and np.max(np.abs(values)) < 1
    assert values[-1] > previous
    previous = mu_max[order] = values[-1]
    shifted = order + 1.5
    assert abs(previous - np.cos(bessel_zero / shifted)) < 0.3 / shifted**4

# Share of an isotropic pulse in each mode: eigenvectors, sum, Lagrange integral
for order in (1, 2, 3, 5, 7):
    values, right = np.linalg.eig(streaming_matrix(order))
    shares = right[0] * np.linalg.inv(right)[:, 0]
    shares = np.real(shares[np.argsort(np.real(values))])
    roots = legendre_roots(order)
    lagrange = []
    for j, root in enumerate(roots):
        others = np.delete(roots, j)
        primitive = np.polyint(np.poly(others) / np.prod(root - others))
        lagrange.append(np.polyval(primitive, 1) - np.polyval(primitive, -1))
    assert np.allclose(shares, np.array(lagrange) / 2, atol=1e-11)
    assert np.allclose(weights_from_sum(order, roots), lagrange, atol=1e-11)

# Decay rate of each front from the short-wave spectrum, unequal moment rates
roots = legendre_roots(3)
weights = weights_from_sum(3, roots)
for rates in (np.array([0, 0.3, 0.7, 1.1]), np.array([0, 1.0, 1.0, 1.0])):
    wave_number = 1e4
    spectrum = np.linalg.eigvals(-1j * wave_number * streaming_matrix(3)
                                 - np.diag(rates))
    spectrum = spectrum[np.argsort(-spectrum.imag)]
    decay = np.array([w * sum((2 * l + 1) / 2 * rates[l]
                      * eval_legendre(l, r)**2 for l in range(4))
                      for w, r in zip(weights, roots)])
    assert np.allclose(-spectrum.real, decay, atol=1e-6)
    assert np.allclose(-spectrum.imag / wave_number, roots, atol=1e-6)
assert np.allclose(decay, 1 - weights / 2, atol=1e-12)

# Weakening the time derivative of f_1 by zeta makes the speed diverge
for zeta in (1.0, 1e-2, 1e-4):
    speeds = eig(streaming_matrix(1), np.diag([1.0, zeta]), right=False)
    assert np.isclose(np.max(speeds.real), 1 / np.sqrt(3 * zeta), rtol=1e-10)

# Example inputs: rough typical values for high-purity GaAs at 77 K
energy = 0.030              # eV
mass_ratio = 0.067
temperature = 77.0          # K
mobility_cm = 1.0e5         # cm2/Vs
distance = 300.0            # nm
half_width = 90.0           # nm, half-width of the compact pulse
electrons_cm = 5e13         # cm^-3
ions_cm = 2e14              # cm^-3
eps_static, eps_high = 12.9, 10.9
phonon = 0.036              # eV
nonparabolicity = 0.6       # 1/eV
field_cm = 50.0             # V/cm

hbar = const.hbar / const.e * 1e15                       # eV fs
mass = mass_ratio * const.m_e * 1e12 / const.e           # eV fs^2/nm^2
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9  # eV nm
thermal = const.k * temperature / const.e                # eV
hartree = const.physical_constants["Hartree energy in eV"][0]
atomic_speed = const.physical_constants["atomic unit of velocity"][0] * 1e-6
speed = np.sqrt(2 * energy / hartree / mass_ratio) * atomic_speed   # nm/fs
assert np.isclose(speed, np.sqrt(2 * energy / mass), rtol=1e-8)
tau = mobility_cm * 0.1 * mass                           # fs
flight = distance / speed                                # fs

# Compact pulse carried by the full moment system: look on both sides of front
points, box = 4096, 2000.0
step = box / points
x = (np.arange(points) - points // 2) * step
inside = np.abs(x) < half_width
pulse = np.zeros(points)
pulse[inside] = np.exp(1 - 1 / (1 - (x[inside] / half_width)**2))
pulse_rms = np.sqrt(np.sum(x**2 * pulse) / np.sum(pulse))
waves = 2 * np.pi * np.fft.rfftfreq(points, step)


def carry(order, collision_time):
    matrix = streaming_matrix(order)
    loss = np.eye(order + 1) / collision_time
    loss[0, 0] = 0
    factor = np.array([expm((-1j * k * speed * matrix - loss) * flight)[0, 0]
                       for k in waves])
    return np.fft.irfft(np.fft.rfft(pulse) * factor, points)


leak, height = {}, {}
for order, time in ((1, tau), (2, tau), (3, tau), (3, tau / 10)):
    density = carry(order, time)
    centre = speed * mu_max[order] * flight
    beyond = np.abs(x) > centre + half_width
    leak[order, time] = np.max(np.abs(density[beyond]))
    assert leak[order, time] < 1e-8
    share = weights_from_sum(order, legendre_roots(order))[-1] / 2
    floor = share * np.exp(-(1 - share) * flight / time)
    height[order, time] = np.max(density[np.abs(x - centre) < 2 * step])
    assert height[order, time] > 0.999 * floor

# Diffusion limit: rate from eliminating f_1, then Fourier inversion
first = streaming_matrix(1)
diffusion = speed**2 * first[0, 1] * first[1, 0] * tau
reach = speed * flight
width = np.sqrt(diffusion * flight)
within = quad(lambda q: 2 / np.pi * reach / width
              * np.sinc(q * reach / width / np.pi) * np.exp(-q * q), 0, 10)[0]
ahead = erfc(reach / (2 * width))
assert np.isclose(1 - within, ahead, atol=1e-9)
assert np.isclose(diffusion, speed**2 * tau / 3)

# Neglected effect: nonparabolic band, k^2 hbar^2/2m = E(1 + a E)
def band(k):
    parabolic = (hbar * k)**2 / (2 * mass)
    return ((np.sqrt(1 + 4 * nonparabolicity * parabolic) - 1)
            / (2 * nonparabolicity))


k_band = np.sqrt(2 * mass * energy * (1 + nonparabolicity * energy)) / hbar
speed_band = (np.sqrt(2 * energy * (1 + nonparabolicity * energy) / mass)
              / (1 + 2 * nonparabolicity * energy))
slope = (band(k_band + 1e-5) - band(k_band - 1e-5)) / (2e-5 * hbar)
assert np.isclose(speed_band, slope, rtol=1e-6)

# Neglected effect: absorption of polar optical phonons, golden rule
k_in = mass * speed / hbar
k_out = np.sqrt(2 * mass * (energy + phonon)) / hbar
phonons = 1 / np.expm1(phonon / thermal)
polar = coulomb * (1 / eps_high - 1 / eps_static) * phonon / hbar * phonons
angle_integral = quad(lambda c: 1 / (k_in**2 + k_out**2 - 2*k_in*k_out*c),
                      -1, 1)[0]
absorption = polar * mass * k_out / hbar**2 * angle_integral
closed = polar * mass / (hbar**2 * k_in) * np.log((k_out+k_in)/(k_out-k_in))
assert np.isclose(absorption, closed, rtol=1e-9)
assert energy < phonon      # no emission at exactly this energy

# Neglected effects: fields, charge, quantum spread, occupation
electrons, ions = electrons_cm * 1e-21, ions_cm * 1e-21  # nm^-3
field_energy = field_cm * 1e-7 * distance
screening = np.sqrt(eps_static * thermal / (4 * np.pi * coulomb * electrons))
variance = ions * (coulomb / eps_static)**2 * screening * quad(
    lambda r: 4 * np.pi * np.exp(-2 * r), 0, 40)[0]
fluctuation = coulomb / eps_static * np.sqrt(2 * np.pi * ions * screening)
assert np.isclose(np.sqrt(variance), fluctuation, rtol=1e-8)
plasma = np.sqrt(4 * np.pi * coulomb * electrons / (eps_static * mass))
quantum_spread = 1 / (2 * k_in * pulse_rms)
state_density = 2 * (mass * thermal / (2 * np.pi * hbar**2))**1.5
state_integral = quad(lambda u: 2 * u**2 * np.exp(-u * u), 0, 12)[0] * (
    (2 * mass * thermal)**1.5 / (2 * np.pi**2 * hbar**3))
assert np.isclose(state_density, state_integral, rtol=1e-8)
occupation = electrons / state_density * np.exp(-energy / thermal)

print(f"Electron energy: {energy:.3f} eV")
print(f"Effective mass: {mass_ratio:.3f} electron masses")
print(f"Temperature: {temperature:.0f} K")
print(f"Mobility: {mobility_cm:.1e} cm2/Vs")
print(f"Distance: {distance:.0f} nm")
print(f"Pulse half-width: {half_width:.0f} nm")
print(f"Pulse rms width: {pulse_rms:.1f} nm")
print(f"Free electrons: {electrons_cm:.1e} cm^-3")
print(f"Ionized impurities: {ions_cm:.1e} cm^-3")
print(f"Permittivity static, high-frequency: {eps_static}, {eps_high}")
print(f"Optical phonon energy: {phonon:.3f} eV")
print(f"Nonparabolicity: {nonparabolicity:.1f} 1/eV")
print(f"Stray field: {field_cm:.0f} V/cm")
print(f"Carrier speed v: {speed:.4f} nm/fs")
print(f"Momentum relaxation time: {tau:.0f} fs")
print(f"Transport mean free path: {speed * tau:.0f} nm")
print(f"True first arrival: {flight:.1f} fs")
for order in (1, 2, 3, 5, 7, 11):
    share = weights_from_sum(order, legendre_roots(order))[-1] / 2
    arrival = flight / mu_max[order]
    left = share * np.exp(-(1 - share) * arrival / tau)
    print(f"N={order}: mu_max {mu_max[order]:.5f}, "
          f"speed {speed * mu_max[order]:.4f} nm/fs, "
          f"arrival {arrival:.1f} fs, front share {left:.4f}")
for root, weight in zip(roots, weights):
    print(f"N=3 mode: mu {root:+.5f}, initial share {weight / 2:.5f}, "
          f"decay rate*tau {1 - weight / 2:.5f}")
print(f"N=3 front speed: {10 * speed * mu_max[3]:.3f} angstrom/fs")
print(f"N=1 speed deficit: {100 * (1 - mu_max[1]):.1f} %")
print(f"N=3 speed deficit: {100 * (1 - mu_max[3]):.1f} %")
print(f"First zero of J0: {bessel_zero:.5f}")
print(f"N=3 asymptotic mu_max: {np.cos(bessel_zero / 4.5):.5f}")
enough = min(n for n in mu_max if 1 - mu_max[n] < 0.01)
print(f"Smallest N with speed deficit below 1 %: {enough}")
print(f"N=3 largest density beyond front / initial peak: {leak[3, tau]:.0e}")
print(f"N=3 front height / initial peak: {height[3, tau]:.4f}")
print(f"Diffusion constant: {diffusion:.1f} nm^2/fs")
print(f"Diffusion fraction beyond v*t, both sides: {ahead:.3f}")
print(f"Nonparabolic speed change: {100 * (speed_band / speed - 1):.1f} %")
print(f"Phonon occupation: {phonons:.5f}")
print(f"Phonon absorption time: {1 / absorption:.0f} fs")
print(f"Absorption chance in flight: {-np.expm1(-absorption * flight):.4f}")
print(f"Parabolic-band speed factor after absorption: {k_out / k_in:.3f}")
print(f"Stray-field energy: {field_energy:.4f} eV")
print("Stray-field speed change at exit: "
      f"{100 * (np.sqrt(1 + field_energy / energy) - 1):.1f} %")
print(f"Screening length: {screening:.0f} nm")
print(f"Impurity potential rms: {fluctuation:.4f} eV")
print(f"Local impurity speed spread at fixed total energy: {50 * fluctuation / energy:.1f} %")
print(f"Plasma frequency * flight time: {plasma * flight:.3f}")
print(f"Space-charge response 1-cos: {1 - np.cos(plasma * flight):.3f}")
print(f"Minimum quantum speed spread: {100 * quantum_spread:.1f} %")
print(f"Background occupation at this energy: {occupation:.1e}")
print("ALL CHECKS PASSED")
```

Output:

```
Electron energy: 0.030 eV
Effective mass: 0.067 electron masses
Temperature: 77 K
Mobility: 1.0e+05 cm2/Vs
Distance: 300 nm
Pulse half-width: 90 nm
Pulse rms width: 35.8 nm
Free electrons: 5.0e+13 cm^-3
Ionized impurities: 2.0e+14 cm^-3
Permittivity static, high-frequency: 12.9, 10.9
Optical phonon energy: 0.036 eV
Nonparabolicity: 0.6 1/eV
Stray field: 50 V/cm
Carrier speed v: 0.3969 nm/fs
Momentum relaxation time: 3809 fs
Transport mean free path: 1512 nm
True first arrival: 755.9 fs
N=1: mu_max 0.57735, speed 0.2291 nm/fs, arrival 1309.3 fs, front share 0.4211
N=2: mu_max 0.77460, speed 0.3074 nm/fs, arrival 975.9 fs, front share 0.2309
N=3: mu_max 0.86114, speed 0.3418 nm/fs, arrival 877.8 fs, front share 0.1438
N=5: mu_max 0.93247, speed 0.3701 nm/fs, arrival 810.7 fs, front share 0.0705
N=7: mu_max 0.96029, speed 0.3811 nm/fs, arrival 787.2 fs, front share 0.0416
N=11: mu_max 0.98156, speed 0.3896 nm/fs, arrival 770.1 fs, front share 0.0194
N=3 mode: mu -0.86114, initial share 0.17393, decay rate*tau 0.82607
N=3 mode: mu -0.33998, initial share 0.32607, decay rate*tau 0.67393
N=3 mode: mu +0.33998, initial share 0.32607, decay rate*tau 0.67393
N=3 mode: mu +0.86114, initial share 0.17393, decay rate*tau 0.82607
N=3 front speed: 3.418 angstrom/fs
N=1 speed deficit: 42.3 %
N=3 speed deficit: 13.9 %
First zero of J0: 2.40483
N=3 asymptotic mu_max: 0.86057
Smallest N with speed deficit below 1 %: 16
N=3 largest density beyond front / initial peak: 1e-13
N=3 front height / initial peak: 0.1588
Diffusion constant: 200.0 nm^2/fs
Diffusion fraction beyond v*t, both sides: 0.585
Nonparabolic speed change: -2.6 %
Phonon occupation: 0.00442
Phonon absorption time: 32215 fs
Absorption chance in flight: 0.0232
Parabolic-band speed factor after absorption: 1.483
Stray-field energy: 0.0015 eV
Stray-field speed change at exit: 2.5 %
Screening length: 308 nm
Impurity potential rms: 0.0022 eV
Local impurity speed spread at fixed total energy: 3.7 %
Plasma frequency * flight time: 0.324
Space-charge response 1-cos: 0.052
Minimum quantum speed spread: 6.1 %
Background occupation at this energy: 9.6e-06
ALL CHECKS PASSED
```
